\section*{How do doping and arsenic pressure set the rate of Al--Ga intermixing?}

A GaAs/AlAs superlattice is held at 600~$^\circ$C in As$_4$ vapour and is uniformly doped with zinc. Suppose that group-III atoms move by means of two point defects, the triply negative vacancy $V^{3-}$ and the doubly positive self-interstitial $I^{2+}$. How does the intermixing coefficient depend on the Fermi level and on the arsenic pressure? Do donors and acceptors both speed up the disordering, and does more arsenic help or hinder it? I would like to see every step, and what the law gives for a zinc-doped sample.

\section*{Answer}

Write $P$ for the As$_4$ pressure, $r=P/P^\circ$ with $P^\circ=1$ atm, $n$ and $p$ for the electron and hole densities, and $n_i$ for their common value in the undoped crystal. The law is
\begin{equation}
D=D_V^{*}\,r^{1/4}\left(\frac{n}{n_i}\right)^{3}+D_I^{*}\,r^{-1/4}\left(\frac{p}{n_i}\right)^{2}.
\label{law}
\end{equation}
The constants $D_V^{*}$ and $D_I^{*}$ are the vacancy and interstitial contributions at the same temperature for $n=p=n_i$ and $r=1$. Sufficiently strong doping of either sign raises $D$. Arsenic pressure raises the first term and lowers the second.

\subsection*{Premises}

\begin{enumerate}
\item Al and Ga differ by label alone: they have equal defect formation energies and equal jump rates. The superlattice is then one cubic crystal with common band edges, and its group-III atoms can be counted as a single species, called III.
\item Transport on the group-III sublattice is due to $V^{3-}$ and $I^{2+}$. Both are dilute, and their jump rates depend on temperature alone.
\item The defects are in equilibrium with the crystal, the carriers and the vapour. The vapour is an ideal gas of As$_4$, and the free energy of the solid does not depend on $P$.
\item The carriers obey Boltzmann statistics. Dopants are dilute, uniform, fixed in concentration and fully ionised, and the charge of the native defects is left out of the neutrality condition.
\end{enumerate}

\subsection*{Step 1: what the vapour does to the chemical potentials}

One As$_4$ molecule contains four arsenic atoms, so equilibrium between vapour and crystal requires
\begin{equation}
4\mu_{\mathrm{As}}=\mu_4^\circ(T)+k_BT\ln r ,
\end{equation}
where $\mu_4^\circ$ is the chemical potential of the gas at $P^\circ$. Adding one III atom and one As atom extends the crystal by one formula unit, whose free energy is $g(T)$. Hence $\mu_{\mathrm{III}}+\mu_{\mathrm{As}}=g$, and
\begin{equation}
\mu_{\mathrm{III}}=g-\frac{\mu_4^\circ}{4}-\frac{k_BT}{4}\ln r .
\label{mu}
\end{equation}
More arsenic in the vapour lowers the chemical potential of the group-III atoms. The factor $1/4$ comes from the four atoms in the molecule.

\subsection*{Step 2: how many defects there are}

Let one defect cost the free energy $G_f$, not counting the entropy of placing it. Put $m$ defects on $N$ possible sites, each defect having $w$ equivalent internal states. The free energy is
\begin{equation}
G(m)=mG_f-k_BT\ln\left[w^m\frac{N!}{m!\,(N-m)!}\right].
\end{equation}
With Stirling's formula for large $m$ and $N-m$, the condition $dG/dm=0$ reads
\begin{equation}
G_f=k_BT\ln\frac{w(N-m)}{m}.
\end{equation}
For $m\ll N$ this becomes
\begin{equation}
m=wN\exp\left(-\frac{G_f}{k_BT}\right).
\label{boltz}
\end{equation}

To form $V^{3-}$, one III atom is moved from the crystal to the reservoir of III atoms, and three electrons are taken from the electron reservoir, whose chemical potential is the Fermi energy $E_F$. To form $I^{2+}$, one III atom is taken from its reservoir and two electrons are given up. Therefore
\begin{equation}
G_V=G_V^\circ+\mu_{\mathrm{III}}-3E_F ,
\label{gv}
\end{equation}
\begin{equation}
G_I=G_I^\circ-\mu_{\mathrm{III}}+2E_F .
\label{gi}
\end{equation}
Here $G_V^\circ$ and $G_I^\circ$ depend on temperature alone when energies are measured from the band edges.

Now compare the actual state with a reference state at the same temperature, with $r=1$ and $E_F=E_i$, where $E_i$ is the Fermi energy of the undoped crystal. The constants $w$, $N$, $G^\circ$, $g$ and $\mu_4^\circ$ cancel in the ratio. Inserting (\ref{mu}), (\ref{gv}) and (\ref{gi}) into (\ref{boltz}) gives, for the defect concentrations $C_V$ and $C_I$,
\begin{equation}
\frac{C_V}{C_V^{*}}=r^{1/4}\exp\left[\frac{3(E_F-E_i)}{k_BT}\right],
\label{cv}
\end{equation}
\begin{equation}
\frac{C_I}{C_I^{*}}=r^{-1/4}\exp\left[-\frac{2(E_F-E_i)}{k_BT}\right].
\label{ci}
\end{equation}
The asterisk marks the reference state.

\subsection*{Step 3: from the Fermi energy to carrier densities}

Under Boltzmann statistics $n$ is proportional to $\exp(E_F/k_BT)$ and $p$ to $\exp(-E_F/k_BT)$. Both equal $n_i$ at $E_F=E_i$, so
\begin{equation}
\frac{n}{n_i}=\exp\left(\frac{E_F-E_i}{k_BT}\right)=\frac{n_i}{p}.
\label{np}
\end{equation}
With this, (\ref{cv}) and (\ref{ci}) become
\begin{equation}
C_V=C_V^{*}\,r^{1/4}\left(\frac{n}{n_i}\right)^3,\qquad
C_I=C_I^{*}\,r^{-1/4}\left(\frac{p}{n_i}\right)^2 .
\label{conc}
\end{equation}

The same powers can be read from two defect reactions. The first is
\begin{equation}
\frac14\,\mathrm{As}_4+3e^-\rightleftharpoons \mathrm{As}_{\mathrm{As}}+V^{3-}.
\end{equation}
An arsenic atom from the vapour creates a new pair of lattice sites, fills the arsenic site and leaves the group-III site empty. Mass action gives $C_V\propto r^{1/4}n^3$. The second reaction is
\begin{equation}
\mathrm{III}_{\mathrm{III}}+\mathrm{As}_{\mathrm{As}}\rightleftharpoons I^{2+}+2e^-+\frac14\,\mathrm{As}_4 .
\end{equation}
Here a pair of lattice sites disappears. Its arsenic atom enters the vapour and its III atom becomes an interstitial. Mass action gives $C_I\propto r^{-1/4}n^{-2}$, which by (\ref{np}) is proportional to $r^{-1/4}p^2$.

\subsection*{Step 4: from defects to diffusivity}

Let a defect of kind $k$, either $V$ or $I$, cause displacement events at the rate $\nu_k$. Let $\ell_k^2$ be the sum of the squared displacements of the III atoms that move in one event. If $N_s$ is the concentration of group-III sites, an average III atom gains mean-square displacement at the rate $f_k\nu_k\ell_k^2C_k/N_s$. The correlation factor $f_k$ accounts for successive moves of one atom caused by the same defect, so it does not depend on $C_k$ in the dilute limit. In a cubic crystal the diffusivity is one sixth of this rate:
\begin{equation}
D_k=\frac{f_k\,\nu_k\,\ell_k^2}{6}\,\frac{C_k}{N_s}.
\label{walk}
\end{equation}

For the vacancy this can be made explicit. The group-III sublattice is face-centred cubic with lattice constant $a$. It has 12 nearest neighbours at the distance $a/\sqrt2$. If $\omega$ is the exchange rate with one given neighbour, then $\nu_V=12\,\omega$ and $\ell_V^2=a^2/2$, so that
\begin{equation}
D_V=f_V\,a^2\omega\,\frac{C_V}{N_s}.
\end{equation}

In (\ref{walk}) everything except $C_k$ is fixed by temperature, so each $D_k$ scales as its $C_k$. Moves caused by different dilute defects are uncorrelated, so their mean-square displacements add and $D=D_V+D_I$. Substituting (\ref{conc}) yields (\ref{law}).

This $D$ is the diffusivity of a labelled III atom. By the first premise, Al and Ga are two labels on otherwise equal atoms, so the same $D$ governs their intermixing.

\subsection*{Step 5: do donors and acceptors both help?}

Set $x=p/n_i$, so that $n/n_i=1/x$, and abbreviate $A=D_V^{*}r^{1/4}$ and $B=D_I^{*}r^{-1/4}$. Then
\begin{equation}
D(x)=\frac{A}{x^3}+Bx^2,\qquad
\frac{dD}{dx}=\frac{2B}{x^4}\left(x^5-\frac{3A}{2B}\right).
\end{equation}
The derivative is negative below and positive above
\begin{equation}
x_m=\left(\frac{3A}{2B}\right)^{1/5}=\left(\frac{3D_V^{*}}{2D_I^{*}}\right)^{1/5}r^{1/10}.
\label{xm}
\end{equation}
Thus $D$ has a single minimum. Since $A=2Bx_m^5/3$, its value is $D(x_m)=5Bx_m^2/3$. On both sides $D$ grows without bound within the model, which is why strong doping of either sign speeds up disordering.

The undoped crystal sits at $x=1$, which need not be the minimum. If $x_m<1$, any acceptor doping raises $D$, while donor doping first lowers it. If $x_m>1$, the roles are exchanged. To find where the initially unfavourable doping starts to pay, set $D(x)=D(1)$ and divide out the known root $x=1$:
\begin{equation}
Bx^3(x+1)=A(x^2+x+1).
\label{xr}
\end{equation}
Because $D$ falls to one minimum and then rises, this equation has one positive root $x_r$, which lies on the other side of $x_m$ from $x=1$. The doping has to carry $x$ beyond $x_r$ before $D$ exceeds its undoped value.

To relate $x$ to the dopant, let $N_A$ be the concentration of ionised acceptors. Neutrality requires $p-n=N_A$, and $np=n_i^2$ turns this into a quadratic equation with the positive solution
\begin{equation}
p=\frac{N_A}{2}+\sqrt{\frac{N_A^2}{4}+n_i^2}.
\label{neutral}
\end{equation}
At fixed $N_A$ the ratio $x$ therefore does not change with the arsenic pressure.

\subsection*{Step 6: does arsenic help or hinder?}

Differentiating (\ref{law}) at fixed $x$ gives
\begin{equation}
\frac{\partial\ln D}{\partial\ln r}=\frac14\,\frac{D_V-D_I}{D_V+D_I}.
\label{slope}
\end{equation}
This slope lies between $-1/4$ and $+1/4$. Arsenic pressure slows intermixing where interstitials carry more of the transport and speeds it up where vacancies do. The two terms are equal at
\begin{equation}
r_\times=\left(\frac{D_I^{*}}{D_V^{*}}\right)^2x^{10}.
\end{equation}
Raising $p$ moves this crossover to higher pressure. Donor doping moves it to lower pressure.

\subsection*{Step 7: how fast the layers disappear}

With $D$ uniform, the Al fraction $c(z,t)$ obeys
\begin{equation}
\frac{\partial c}{\partial t}=D\,\frac{\partial^2c}{\partial z^2}.
\end{equation}
Take equal layers and period $\Lambda$, with $c=1$ for $0<z<\Lambda/2$ and $c=0$ in the other half of the period. The Fourier sine coefficient of order $j$ is
\begin{equation}
\frac{2}{\Lambda}\int_0^{\Lambda/2}\sin\frac{2\pi jz}{\Lambda}\,dz=\frac{1-\cos\pi j}{\pi j},
\end{equation}
which is $2/(\pi j)$ for odd $j$ and zero for even $j$. Each sine wave decays with its own rate, so
\begin{equation}
c=\frac12+\sum_{j\ \mathrm{odd}}\frac{2}{\pi j}\sin\frac{2\pi jz}{\Lambda}\,e^{-j^2\theta},\qquad
\theta=\frac{4\pi^2Dt}{\Lambda^2}.
\end{equation}
The contrast $S$ is the difference in Al fraction between the centres of an original AlAs layer and an original GaAs layer, at $z=\Lambda/4$ and $z=3\Lambda/4$:
\begin{equation}
S=\frac4\pi\sum_{s=0}^{\infty}\frac{(-1)^s}{2s+1}\,e^{-(2s+1)^2\theta}.
\label{contrast}
\end{equation}
It depends on time and diffusivity through the product $Dt$ alone.

\subsection*{Numerical illustration: zinc at 600~$^\circ$C}

All material parameters here are assumed values for a model superlattice. They are $n_i=$ 5 × 10¹⁵~cm$^{-3}$, an effective valence-band density of states of 4 × 10¹⁹~cm$^{-3}$, $D_V^{*}=$ 10⁻²⁶~cm$^2$/s and $D_I^{*}=$ 10⁻²²~cm$^2$/s. The assumed sample has 2 × 10¹⁸~cm$^{-3}$ of zinc acceptors and a period of 20~nm, and the assumed As$_4$ pressure is 0.01~atm. The anneal lasts 3600~s.

\textbf{Fermi level.} Equation (\ref{neutral}) gives $p/n_i=$ 400. By (\ref{np}) the Fermi energy lies 0.451~eV below $E_i$. It is 3.00~$k_BT$ above the valence-band edge. At this level the Fermi--Dirac integral for a parabolic band gives a hole density 1.7\% below the Boltzmann value.

\textbf{Diffusivity.} The law (\ref{law}) gives
\begin{itemize}
\item with zinc: $D=$ 5.06 × 10⁻¹⁷~cm$^2$/s;
\item undoped, at the same pressure: $D=$ 3.16 × 10⁻²²~cm$^2$/s;
\item ratio of the two: 1.60 × 10⁵.
\end{itemize}
The interstitial term dominates in the zinc-doped model. Equation (\ref{xm}) puts the minimum at $x_m=$ 0.108, which is below 1, so in this model any amount of zinc speeds up intermixing. Donors would have to reach $n/n_i=$ 46.4, from (\ref{xr}), before they did so.

\textbf{Pressure.} Raising the As$_4$ pressure to 1~atm would divide the diffusivity of the zinc-doped sample by 3.16.

\textbf{Disordering.} The anneal gives $\theta=$ 1.80, and (\ref{contrast}) leaves a contrast of $S=$ 0.211, compared with 1 at the start. Since $S$ depends on $Dt$, the undoped model superlattice would need 1.60 × 10⁵ times as long to reach the same contrast.